# Antisite populations at low temperature in an AB compound with excess A: a numerical check

```python
"""Antisites in an ordered AB compound with a fixed excess of A.

Result under test: with independent antisites and pair energy E > 0,
    A-on-B-site fraction a -> D,
    B-on-A-site fraction b -> ((1-D)/D) exp(-E/kT) -> 0   as T -> 0,
where D = (N_A - N_B)/(2N) > 0 and N is the number of sites per sublattice.
K = exp(-E/kT). Energies are in eV; kT is the thermal energy.
The program also tests what vacancies, antisite attraction and
precipitation do to this result. Material inputs are rough values.
"""
import itertools
import math
import numpy as np
from scipy.constants import k as boltzmann, e as charge
from scipy.optimize import brentq, minimize
from scipy.special import gammaln, logsumexp

KB = boltzmann / charge  # eV/K


def minority(D, K):
    root = math.sqrt(D**2 * (1 - K)**2 + 4 * K)
    return 2 * K * (1 - D) / (D + K * (2 - D) + root)


def activation_ratio(D, K):
    b = minority(D, K)
    a = D + b
    return 1 / (b * (1 / (a * (1 - a)) + 1 / (b * (1 - b))))


def mixing_entropy(c):
    return -c * math.log(c) - (1 - c) * math.log(1 - c)


def log_binomial(n, m):
    return gammaln(n + 1) - gammaln(m + 1) - gammaln(n - m + 1)


def canonical(N, M, x):
    """Exact sum over the number m of B antisites; x = E/kT, M = N*D."""
    m = np.arange(N - M + 1)
    logw = log_binomial(N, m) + log_binomial(N, m + M) - x * m
    logz = logsumexp(logw)
    return float(np.sum(m * np.exp(logw - logz)) / N), float(logz)


# Independent antisites: finite canonical sum against the derived formulas
N, M = 50000, 1000
D_test = M / N
x_cross = 2 * math.asinh(1 / D_test)
worst_population = 0.0
for x in (2.0, 5.0, x_cross, 15.0, 30.0, 80.0):
    b_sum, logz = canonical(N, M, x)
    b_formula = minority(D_test, math.exp(-x))
    error = abs(b_sum / b_formula - 1)
    worst_population = max(worst_population, error)
    assert error < 2e-3  # finite-size error is of order 1/M
    h = 0.01
    slope = -(math.log(canonical(N, M, x + h)[0])
              - math.log(canonical(N, M, x - h)[0])) / (2 * h)
    assert abs(slope - activation_ratio(D_test, math.exp(-x))) < 3e-3
    step = canonical(N, M + 1, x)[1] - logz
    a_sum = D_test + b_sum
    assert abs(step - math.log((1 - a_sum) / a_sum)) < 2e-3
for x in (2.0, 6.0, 10.0):
    b_sum = canonical(N, 0, x)[0]
    assert abs(b_sum * (1 + math.exp(x / 2)) - 1) < 3e-3
    h = 0.01
    slope = -(math.log(canonical(N, 0, x + h)[0])
              - math.log(canonical(N, 0, x - h)[0])) / (2 * h)
    assert abs(slope - activation_ratio(0.0, math.exp(-x))) < 3e-3
b_cold, logz_cold = canonical(N, M, 80.0)
assert abs(b_cold * math.exp(80.0) * D_test / (1 - D_test) - 1) < 2e-3
assert abs(logz_cold / N / mixing_entropy(D_test) - 1) < 2e-3

# Nearest-neighbour bond model on a periodic bcc lattice
corners = list(itertools.product((0, 1), repeat=3))


def like_bonds(alpha, beta):
    return sum(int(np.sum(alpha == np.roll(beta, s, axis=(0, 1, 2))))
               for s in corners)


perfect_alpha = np.ones((4, 4, 4), dtype=int)   # 1 = A atom
perfect_beta = np.zeros((4, 4, 4), dtype=int)   # 0 = B atom
alpha_swap = perfect_alpha.copy()
alpha_swap[0, 0, 0] = 0
beta_near = perfect_beta.copy()
beta_near[0, 0, 0] = 1
beta_far = perfect_beta.copy()
beta_far[2, 2, 2] = 1
bonds_far = like_bonds(alpha_swap, beta_far)
bonds_near = like_bonds(alpha_swap, beta_near)
binding_ratio = (bonds_far - bonds_near) / bonds_far
assert like_bonds(perfect_alpha, perfect_beta) == 0
assert abs(8 * binding_ratio - 1) < 1e-12
beta_shell = perfect_beta.copy()
for s in corners:
    beta_shell[-s[0], -s[1], -s[2]] = 1
beta_seven = perfect_beta.copy()
beta_seven.flat[:7] = 1
bonds_cluster = like_bonds(alpha_swap, beta_shell)
bonds_seven = like_bonds(perfect_alpha, beta_seven)
assert bonds_cluster == bonds_seven  # same composition and same energy


def minority_attracting(D, E, u, kT):
    return (math.exp(-E / kT) * (1 - D) / D
            * (1 - D + D * math.exp(u / kT))**8)


# Explicit sum: 8 alpha sites, each adjacent to the same 8 beta sites
cost_A, cost_B, attract = math.log(4.0), 30.0, 1.5
total = sum_A = sum_B = 0.0
for nA in range(9):
    for nB in range(9):
        w = (math.comb(8, nA) * math.comb(8, nB)
             * math.exp(-cost_A * nA - cost_B * nB + attract * nA * nB))
        total += w
        sum_A += w * nA / 8
        sum_B += w * nB / 8
a_sum, b_sum = sum_A / total, sum_B / total
b_formula = minority_attracting(a_sum, cost_A + cost_B, attract, 1.0)
assert abs(b_sum / b_formula - 1) < 1e-5


def pair_correction(D, E, u, kT):
    """Relative change of b from a second B antisite sharing neighbours."""
    b = minority_attracting(D, E, u, kT)
    one = 1 - D + D * math.exp(u / kT)
    two = 1 - D + D * math.exp(2 * u / kT)
    home = set(corners)
    change = 0.0
    for r in itertools.product((-1, 0, 1), repeat=3):
        if r != (0, 0, 0):
            moved = {tuple(c[i] + r[i] for i in range(3)) for c in corners}
            change += b * ((two / one**2)**len(home & moved) - 1)
    return change


def with_vacancies(D, K, K_triple):
    """Vacancies v on the A sublattice; returns a, b, v."""
    b = v = 0.0
    for _ in range(400):
        a = D + b + v * (1 - D) / 2
        full = 1 - b - v
        b, v = K * (1 - a) * full / a, math.sqrt(K_triple * full / a)
    return D + b + v * (1 - D) / 2, b, v


# Vacancy model: direct minimization of free energy per atom
D_v, kT_v, e_A, e_B, e_vac = 0.1, 0.3, 1.0, 2.0, 0.5


def energy_per_atom(logs):
    b, v = np.exp(logs)
    a = D_v + b + v * (1 - D_v) / 2
    if a >= 1 or b + v >= 1:
        return 1e3
    parts = np.array([b, v, 1 - b - v, a, 1 - a])
    free = a * e_A + b * e_B + v * e_vac + kT_v * np.sum(parts * np.log(parts))
    return float(free / (2 - v))


best = minimize(energy_per_atom, [-6.0, -3.0], method="Nelder-Mead",
                options={"xatol": 1e-9, "fatol": 1e-16, "maxiter": 4000})
a_v, b_v, v_v = with_vacancies(D_v, math.exp(-(e_A + e_B) / kT_v),
                               math.exp(-(2 * e_vac + e_A) / kT_v))
assert np.allclose(np.exp(best.x), [b_v, v_v], rtol=2e-4, atol=0)

# Worked example: nickel-rich NiAl, rough inputs
x_Ni, E, E_triple, lattice_nm = 0.51, 3.0, 2.0, 0.29
E_move, attempt, melting = 2.0, 1e13, 1900.0
gain, D_precipitate, entropy_k = 0.1, 0.5, 3.0  # illustrative choices
D = 2 * x_Ni - 1
u_bond = binding_ratio * E
density = 1 / (lattice_nm * 1e-7)**3

# Low-temperature limits with attraction
floor = (1 - D) * D**7
assert abs(minority_attracting(D, E, u_bond, E / 400) / floor - 1) < 1e-6
y1, y2 = 400 / E, 440 / E
cold_slope = -(math.log(minority_attracting(D, E, u_bond / 2, 1 / y2))
               - math.log(minority_attracting(D, E, u_bond / 2, 1 / y1))
               ) / (y2 - y1)
assert abs(cold_slope - (E - 4 * u_bond)) < 1e-4

# Precipitation: direct minimization over the precipitated fraction
T_solvus = gain / KB / (math.log((1 - D) / D)
                        - math.log(1 - D) / D_precipitate)


def precipitated_fraction(T):
    f = np.linspace(0, 0.03, 6001)
    c = (D - f * D_precipitate) / (1 - f)
    s = -c * np.log(c) - (1 - c) * np.log(1 - c)
    free = -(1 - f) * KB * T * s - f * D_precipitate * gain
    return float(f[np.argmin(free)])


assert precipitated_fraction(1.01 * T_solvus) == 0
assert precipitated_fraction(0.99 * T_solvus) > 0


def jump_time(T):
    v = with_vacancies(D, math.exp(-E / KB / T),
                       math.exp(-E_triple / KB / T))[2]
    return 1 / (attempt * v * math.exp(-E_move / KB / T))


T_freeze = brentq(lambda T: math.log(jump_time(T) / 3600), 500, 1500)
T_cross = E / (2 * KB * math.asinh(1 / D))

print("INPUTS (rough for NiAl)")
print(f"Ni atomic fraction = {x_Ni:.2f}; excess D = {D:.3f}")
print(f"antisite pair energy E = {E:.1f} eV")
print(f"triple-defect energy = {E_triple:.1f} eV")
print(f"lattice parameter = {lattice_nm:.2f} nm")
print(f"migration barrier = {E_move:.1f} eV; attempt rate = {attempt:.0e} 1/s")
print(f"melting temperature, rough = {melting:.0f} K")
print("INDEPENDENT ANTISITES (site fractions)")
temperatures = (300, 673, 1000, 1300, 1600)
for T in temperatures:
    K = math.exp(-E / KB / T)
    b = minority(D, K)
    print(f"T={T} K: kT={KB*T:.5f} eV, K={K:.3e}, a={D+b:.9f}, b={b:.3e}")
print("SAME, NO EXCESS (a = b)")
for T in temperatures:
    print(f"T={T} K: a=b={minority(0.0, math.exp(-E/KB/T)):.3e}")
b_anneal = minority(D, math.exp(-E / KB / 673))
print(f"sites per sublattice = {density:.3e} cm^-3")
print(f"Ni antisites at 673 K = {(D+b_anneal)*density:.3e} cm^-3")
print(f"Al antisites at 673 K = {b_anneal*density:.3e} cm^-3")
print(f"crossover temperature = {T_cross:.0f} K")
print(f"activation energy there = "
      f"{E*activation_ratio(D, math.exp(-E/KB/T_cross)):.3f} eV")
print(f"excess D with crossover at 1600 K = "
      f"{1/math.sinh(E/(2*KB*1600)):.3e}")
print(f"residual entropy = {mixing_entropy(D):.5f} k_B per cell")
print("VACANCIES INCLUDED (site fractions)")
for T in temperatures:
    a, b, v = with_vacancies(D, math.exp(-E / KB / T),
                             math.exp(-E_triple / KB / T))
    print(f"T={T} K: v={v:.3e}, b={b:.3e}, (a-D)/D={(a-D)/D:.3e}")
print("ANTISITE ATTRACTION INCLUDED (b, site fraction)")
print(f"bond-model attraction u = {u_bond:.4f} eV")
for T in temperatures:
    full = minority_attracting(D, E, u_bond, KB * T)
    half = minority_attracting(D, E, u_bond / 2, KB * T)
    correction = abs(pair_correction(D, E, u_bond, KB * T))
    assert correction < 1e-3
    print(f"T={T} K: b(u)={full:.3e}, b(u/2)={half:.3e}")
print(f"zero-temperature b for bond model = {floor:.3e}")
print(f"cold activation energy for u/2 = {cold_slope:.3f} eV")
print("OTHER LIMITS")
print(f"pair entropy {entropy_k:.0f} k_B multiplies K by "
      f"{math.exp(entropy_k):.1f}")
print(f"time per atomic jump at 673 K = {jump_time(673):.2e} s")
print(f"temperature for one jump per hour = {T_freeze:.0f} K")
print(f"independent b at that temperature = "
      f"{minority(D, math.exp(-E/KB/T_freeze)):.3e}")
print(f"precipitate: gain = {gain:.1f} eV, excess = {D_precipitate:.1f}")
print(f"precipitation temperature = {T_solvus:.0f} K")
print(f"largest error of b against finite sum = {worst_population:.2e}")
print("verified")
```

Running it gives:

```
INPUTS (rough for NiAl)
Ni atomic fraction = 0.51; excess D = 0.020
antisite pair energy E = 3.0 eV
triple-defect energy = 2.0 eV
lattice parameter = 0.29 nm
migration barrier = 2.0 eV; attempt rate = 1e+13 1/s
melting temperature, rough = 1900 K
INDEPENDENT ANTISITES (site fractions)
T=300 K: kT=0.02585 eV, K=4.001e-51, a=0.020000000, b=1.961e-49
T=673 K: kT=0.05799 eV, K=3.423e-23, a=0.020000000, b=1.677e-21
T=1000 K: kT=0.08617 eV, K=7.597e-16, a=0.020000000, b=3.723e-14
T=1300 K: kT=0.11203 eV, K=2.343e-12, a=0.020000000, b=1.148e-10
T=1600 K: kT=0.13788 eV, K=3.552e-10, a=0.020000017, b=1.740e-08
SAME, NO EXCESS (a = b)
T=300 K: a=b=6.326e-26
T=673 K: a=b=5.851e-12
T=1000 K: a=b=2.756e-08
T=1300 K: a=b=1.531e-06
T=1600 K: a=b=1.885e-05
sites per sublattice = 4.100e+22 cm^-3
Ni antisites at 673 K = 8.200e+20 cm^-3
Al antisites at 673 K = 6.877e+01 cm^-3
crossover temperature = 3780 K
activation energy there = 2.550 eV
excess D with crossover at 1600 K = 3.769e-05
residual entropy = 0.09804 k_B per cell
VACANCIES INCLUDED (site fractions)
T=300 K: v=1.123e-16, b=1.961e-49, (a-D)/D=2.776e-15
T=673 K: v=2.296e-07, b=1.677e-21, (a-D)/D=5.625e-06
T=1000 K: v=6.447e-05, b=3.716e-14, (a-D)/D=1.579e-03
T=1300 K: v=9.282e-04, b=1.121e-10, (a-D)/D=2.274e-02
T=1600 K: v=4.729e-03, b=1.549e-08, (a-D)/D=1.159e-01
ANTISITE ATTRACTION INCLUDED (b, site fraction)
bond-model attraction u = 0.3750 eV
T=300 K: b(u)=1.255e-12, b(u/2)=1.042e-37
T=673 K: b(u)=2.257e-12, b(u/2)=4.013e-20
T=1000 K: b(u)=6.293e-11, b(u/2)=1.189e-13
T=1300 K: b(u)=3.797e-09, b(u/2)=2.232e-10
T=1600 K: b(u)=1.282e-07, b(u/2)=2.730e-08
zero-temperature b for bond model = 1.254e-12
cold activation energy for u/2 = 1.500 eV
OTHER LIMITS
pair entropy 3 k_B multiplies K by 20.1
time per atomic jump at 673 K = 4.13e+08 s
temperature for one jump per hour = 869 K
independent b at that temperature = 1.925e-16
precipitate: gain = 0.1 eV, excess = 0.5
precipitation temperature = 295 K
largest error of b against finite sum = 9.99e-04
verified
```
